# Singlet–triplet splitting of a half-filled two-site Hubbard bond

## Definitions and conventions

Two equivalent orbitals, labelled 1 and 2, share two particles. The operator $c^\dagger_{i\sigma}$ creates a particle of spin $\sigma$ in orbital $i$, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$. The orbitals are orthonormal, and the Hamiltonian is

$$H=-tK+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad K=\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right).$$

Here $t$ is the hopping energy and $U\ge 0$ is the repulsion between two particles in the same orbital. The common orbital energy is set to zero; at fixed particle number it would shift every level equally. A real $t$ can be taken positive, because replacing $c_{2\sigma}$ by $-c_{2\sigma}$ reverses its sign and leaves the repulsion unchanged.

"Half-filled" means one particle per orbital on average. The particles may be electrons, or holes in a nearly full shell. The splitting is defined as

$$J=E_T-E_S,$$

where $E_T$ is the triplet energy and $E_S$ the lowest singlet energy. Positive $J$ means a singlet ground state. The result to be derived is

$$J=\sqrt{\frac{U^2}{4}+4t^2}-\frac U2 .$$

## The six states

Four spin orbitals hold two particles in $\binom42=6$ ways. Two states have parallel spins, $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ and $c^\dagger_{1\downarrow}c^\dagger_{2\downarrow}|0\rangle$. For the other four, fix the operator order as

$$|a\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\qquad |b\rangle=c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,$$

$$|D_1\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\qquad |D_2\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle .$$

The states with one particle on each site are called covalent; $|D_1\rangle$ and $|D_2\rangle$ are called ionic.

The total spin-lowering operator is $S^-=\sum_i c^\dagger_{i\downarrow}c_{i\uparrow}$. Acting on $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$, it gives $|b\rangle+|a\rangle$. The triplet state with $S_z=0$ is therefore

$$|T_0\rangle=\frac{|a\rangle+|b\rangle}{\sqrt2}.$$

The orthogonal combination is

$$|s\rangle=\frac{|a\rangle-|b\rangle}{\sqrt2}.$$

The raising operator $S^+$ turns both $|a\rangle$ and $|b\rangle$ into $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$, so $S^+|s\rangle=0$. A state with $S_z=0$ that is annihilated by $S^+$ has total spin zero, so $|s\rangle$ is a singlet. The ionic states are singlets too, because raising the down spin would put two up spins in one orbital. Their useful combinations are

$$|\pm\rangle=\frac{|D_1\rangle\pm|D_2\rangle}{\sqrt2}.$$

## Action of the hopping term

The commutator $[c^\dagger_{i\sigma}c_{j\sigma},c^\dagger_{j\sigma}]=c^\dagger_{i\sigma}$ (for $i\ne j$) gives a simple rule: a hop replaces $c^\dagger_{j\sigma}$ by $c^\dagger_{i\sigma}$ at the same place in the operator string. A minus sign appears when the string is then put back into the chosen order.

In $|a\rangle$, moving the up particle to site 2 gives $|D_2\rangle$, and moving the down particle to site 1 gives $|D_1\rangle$. In $|b\rangle$, moving the down particle to site 2 gives $c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}|0\rangle=-|D_2\rangle$, and moving the up particle to site 1 gives $c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}|0\rangle=-|D_1\rangle$. Hence

$$K|a\rangle=|D_1\rangle+|D_2\rangle,\qquad K|b\rangle=-|D_1\rangle-|D_2\rangle .$$

From $|D_1\rangle$, moving the up particle gives $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-|b\rangle$, and moving the down particle gives $|a\rangle$. From $|D_2\rangle$, moving the up particle gives $|a\rangle$, and moving the down particle gives $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-|b\rangle$. Thus

$$K|D_1\rangle=K|D_2\rangle=|a\rangle-|b\rangle .$$

Adding and subtracting these results gives

$$K|T_0\rangle=0,\qquad K|s\rangle=\frac{2(|D_1\rangle+|D_2\rangle)}{\sqrt2}=2|+\rangle,$$

$$K|+\rangle=\frac{2(|a\rangle-|b\rangle)}{\sqrt2}=2|s\rangle,\qquad K|-\rangle=0 .$$

The factor 2 comes from the coherent sum of the hopping paths.

## Energies and splitting

For parallel spins, each hop would place two equal spins in one orbital, which Pauli exclusion forbids. For $|T_0\rangle$ the hopping amplitudes cancel. None of the triplets contains double occupancy, so all three satisfy $H|T\rangle=0$ and $E_T=0$.

In the singlet space,

$$H|s\rangle=-2t|+\rangle,\qquad H|+\rangle=-2t|s\rangle+U|+\rangle,\qquad H|-\rangle=U|-\rangle .$$

The state $|-\rangle$ is already an eigenstate. The other two form the matrix

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}.$$

Its eigenvalues satisfy $(0-E)(U-E)-4t^2=0$, or $E^2-UE-4t^2=0$, so

$$E_\pm=\frac U2\pm\sqrt{\frac{U^2}{4}+4t^2}.$$

The square root exceeds $U/2$, so $E_-<0$. It is the lowest of the six energies, and $J=0-E_-$ is the stated result. The complete spectrum is $-J$, $0$ (three times), $U$ and $U+J$.

Inserting $E=-J$ in the quadratic equation gives a useful identity:

$$J(U+J)=4t^2,\qquad J=\frac{4t^2}{U+J}.$$

The denominator is the distance from the singlet ground state, at $-J$, to the uncoupled ionic energy $U$. Second-order perturbation theory replaces this distance by $U$.

All matrix elements of $H$ between covalent states vanish. In this model the splitting therefore arises from the coupling of $|s\rangle$ to $|+\rangle$, a virtual hop that the triplet cannot make.

## Strong and weak coupling

Since $J>0$, the identity gives $J<4t^2/U$. Using this upper bound in the denominator gives a lower bound:

$$J>\frac{4t^2}{U+4t^2/U}=\frac{4t^2/U}{1+4t^2/U^2}.$$

The two bounds close on each other as $U/t\to\infty$, which proves that $J/(4t^2/U)\to1$. For any $U>0$, the relative error of the estimate, referred to the exact $J$, is

$$\frac{4t^2/U}{J}-1=\frac{U+J}{U}-1=\frac JU .$$

If the estimate may exceed $J$ by at most a fraction $\epsilon$, set $J=\epsilon U$ in the identity. This gives $\epsilon(1+\epsilon)U^2=4t^2$, and the condition is

$$\frac Ut\ge\frac{2}{\sqrt{\epsilon(1+\epsilon)}}.$$

The smallest allowed $U/t$ is about 8.7 for a 5% tolerance and about 6.0 for a 10% tolerance.

For the next terms, put $x=16t^2/U^2$. Then

$$J=\frac U2\left(\sqrt{1+x}-1\right)=\frac U2\left(\frac x2-\frac{x^2}{8}+\dots\right)=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\dots .$$

This series converges for $U>4t$.

For $U\ll t$, take $2t$ out of the root instead:

$$J=2t\sqrt{1+\frac{U^2}{16t^2}}-\frac U2=2t-\frac U2+\frac{U^2}{16t}+\dots .$$

At $U=0$ the singlet has both particles in the bonding orbital, with energy $-2t$. The triplet has one in the bonding and one in the antibonding orbital, with energy $-t+t=0$. The splitting $2t$ is then an orbital promotion energy, and the picture of two local spins no longer applies.

For implementation, subtracting $U/2$ from a nearly equal square root loses digits when $U\gg t$. Multiplying numerator and denominator by the sum of the two terms gives the equivalent form

$$J=\frac{4t^2}{U/2+\sqrt{U^2/4+4t^2}},$$

which contains no such subtraction for $U\ge0$.

## Ionic weight and the spin model

Write the ground state as $\cos\theta\,|s\rangle+\sin\theta\,|+\rangle$. The first row of the eigenvalue equation reads $-2t\sin\theta=-J\cos\theta$, so $\tan\theta=J/(2t)$. The ionic weight is

$$w=\sin^2\theta=\frac{J^2}{J^2+4t^2}=\frac{J^2}{J^2+J(U+J)}=\frac{J}{U+2J}.$$

Because $U+2J=\sqrt{U^2+16t^2}$, this becomes

$$w=\frac12\left(1-\frac{U}{\sqrt{U^2+16t^2}}\right).$$

The same expression follows from $dE_-/dU$, as it must: the derivative of an eigenvalue with respect to $U$ is the mean number of doubly occupied sites, which here equals $w$.

On $|s\rangle$ the operator $\mathbf S_1\cdot\mathbf S_2$ has the value $\frac12[0-\frac34-\frac34]=-\frac34$. It gives zero on $|+\rangle$, where each site is either empty or carries a spin-zero pair. Consequently

$$\langle\mathbf S_1\cdot\mathbf S_2\rangle=-\frac34(1-w).$$

The four lowest energies are reproduced by the spin Hamiltonian

$$H_{\rm spin}=J\left(\mathbf S_1\cdot\mathbf S_2-\frac14\right),$$

since $\mathbf S_1\cdot\mathbf S_2$ for two spins one-half is $-\frac34$ in the singlet and $\frac14$ in the triplet. The spins in $H_{\rm spin}$ label the low levels. They are not identical to the bare site spins, whose correlation is reduced by $w$. The spin model requires $U\gg t$, so that the states are nearly covalent, and $k_BT\ll U$, so that the ionic levels are empty.

## Worked example: a copper–oxygen–copper bond

Cupric oxide, CuO, forms the outer layer of the scale that grows on copper heated in air. In the ionic picture each copper ion has one hole in its 3d shell, so two coppers joined by an oxygen form a half-filled bond for holes. The rough effective parameters are $t=0.30$ eV and $U=4.0$ eV, giving $U/t=13.3$. The arithmetic is

$$J=\sqrt{4.00+0.36}-2.00=2.08806-2.00000=0.08806\ {\rm eV}.$$

Diagonalising the six-state problem also gives 88.06 meV. This corresponds to $J/k_B=1022$ K. The strong-coupling estimate is $4(0.30)^2/4.0=0.090$ eV, or 90 meV. It is 2.2% above the exact model value, in agreement with $J/U=0.08806/4.0$.

The ionic weight is $0.08806/(4.0+0.17612)=0.0211$, and the spin correlation is $-0.75(1-0.0211)=-0.734$. Double occupancy costs $Uw=0.084$ eV. The total energy is $-0.088$ eV, so the hopping energy must be $-0.172$ eV. The singlet gains about twice $J$ from hopping and returns about half of that gain as repulsion.

With $t$ held at 0.30 eV, the splitting varies with $U$ as follows.

| $U$ (eV) | $J$ (meV) | $4t^2/U$ (meV) |
|---:|---:|---:|
| 0.3 | 468 | 1200 |
| 1.2 | 249 | 300 |
| 2.4 | 142 | 150 |
| 4.0 | 88 | 90 |
| 8.0 | 45 | 45 |

At $U=t=0.3$ eV the estimate is too large by a factor of about 2.6, whereas the weak-coupling series gives $600-150+18.75=469$ meV.

## Temperature

With the ionic levels dropped, the singlet has Boltzmann weight $e^{J/k_BT}$ and the three triplets have weight 1 each. The triplet population is

$$p_T=\frac{3}{3+e^{J/k_BT}}.$$

At 300 K, $k_BT=25.85$ meV and $p_T=0.09$. At 773 K, a temperature at which copper oxidises readily, $k_BT=66.61$ meV and $p_T=0.44$. The isolated bond is then far from a pure singlet, although the ionic levels, about 4 eV higher, remain essentially empty. The high-temperature limit within the four low levels is $3/4$, set by the triplet degeneracy.

## Effects outside the model

**Intersite repulsion.** Add $Vn_1n_2$, with $n_i=n_{i\uparrow}+n_{i\downarrow}$. Every covalent state rises by $V$, while the ionic states do not. Measured from the new triplet energy, the ionic energy is $U-V$, so the formula holds with $U$ replaced by $U-V$. For an assumed $V=0.5$ eV,

$$J=\sqrt{1.75^2+0.36}-1.75=0.100\ {\rm eV},$$

an increase of 14%. If the quoted $U$ already includes this reduction, it must not be applied again.

**Unequal sites.** Let the orbital energies be $\pm\delta/2$, with $|\delta|<U$. The covalent energies stay at zero, while $|D_1\rangle$ and $|D_2\rangle$ move to $U+\delta$ and $U-\delta$. Each couples to $|s\rangle$ with amplitude $-\sqrt2\,t$. Eliminating their amplitudes from the eigenvalue equation, with $E=-J$, gives

$$J=\frac{2t^2}{U+J+\delta}+\frac{2t^2}{U+J-\delta}.$$

At leading order in $t$ this is $(4t^2/U)/(1-\delta^2/U^2)$, so asymmetry increases the splitting. This leading form needs $t\ll U-|\delta|$. For $t=0.30$ eV and $U=4.0$ eV it gives 120 meV against the exact 115 meV at $\delta=2$ eV, but 384 meV against 260 meV at $\delta=3.5$ eV, and it diverges as $|\delta|\to U$ while the exact $J$ stays finite.

**Explicit oxygen.** Place one oxygen orbital between the coppers. Let a hole there cost $\Delta=3$ eV more than on copper, with repulsions $U_d=8$ eV on copper and $U_p=4$ eV on oxygen. These are rough model values for a straight bridge. The copper–oxygen hopping is fixed by $t_{pd}^2/\Delta=t$, which gives $t_{pd}=\sqrt{0.30\times3}=0.949$ eV. Diagonalisation then gives $J=79$ meV, 10% below the two-site value, with a mean number of 0.17 holes on oxygen in the singlet ground state. The comparison holds the second-order effective hopping fixed; it does not match the effective repulsion. At fourth order in $t_{pd}$ the three-site model gives $J=4t^2\left[1/U_d+2/(2\Delta+U_p)\right]=117$ meV, which corresponds to an effective repulsion of 3.08 eV rather than 4.0 eV. The exact 79 meV lies about 32% below this, because $t_{pd}/\Delta=0.32$ is not small; the splitting of the two lowest one-hole levels gives an effective hopping of 0.256 eV instead of 0.30 eV. The 10% is therefore the remainder of two larger shifts of opposite sign, not a universal correction.

**Neighbouring bonds.** A copper ion in the oxide belongs to several bonds. For a four-site open chain with the same $t$ and $U$, diagonalisation gives a singlet–triplet gap of 58 meV, or 0.659 of the isolated-bond $J$. The four-site Heisenberg chain gives nearly the same ratio. In the open chain the exchange energy of one bond thus remains a good parameter while the spin gap of the connected system is quite different. Closing the four sites into a ring changes this: the gap is 77 meV, or 0.87 of $J$, whereas the nearest-neighbour Heisenberg ring gives exactly $J$. A four-site loop allows cyclic exchange, which the single-bond $J$ does not contain.

## Use for real oxides

The example gives an exchange scale of roughly 0.1 eV, a reasonable order of magnitude for the strongest copper–oxygen–copper links in CuO. Its precision is limited by the effective parameters and by what the two-site model leaves out, not by the diagonalisation. One assumption clearly broken in the oxide is isolation of the bond: joining four sites in an open chain lowers the singlet–triplet gap by 34% relative to $J$. The thermal populations above likewise belong to an isolated bond and should not be assigned to the solid. Direct exchange, spin–orbit coupling, the bent bridge and lattice motion are omitted and have not been sized here.

The half-filled model also does not describe the inner cuprous oxide, Cu$_2$O, whose copper 3d shell is full in the ionic picture. Nor does $J$ determine an oxidation rate, which requires transport and reaction energies absent from this Hamiltonian. The numerical output below gives the example to further digits.

## Computed results

```
Example: Cu-O-Cu bond, rough effective parameters
hopping t = 0.30 eV
on-site repulsion U = 4.00 eV
ratio U/t = 13.33
square root sqrt(U^2/4+4t^2) = 2.08806 eV
singlet energy = -0.08806 eV
triplet energy = 0.00000 eV
upper ionic-like singlet energy = 4.08806 eV
splitting J by diagonalisation = 88.06 meV
splitting J by formula = 88.06 meV
J/kB = 1022 K
estimate 4t^2/U = 90.00 meV
excess of estimate over J = 2.20 %
ionic weight w = 0.02109
<S1.S2> in singlet = -0.73418
Splitting against U at the same t:
U = 0.0 eV: J = 600.00 meV, 4t^2/U = undefined
U = 0.3 eV: J = 468.47 meV, 4t^2/U = 1200.00 meV
U = 1.2 eV: J = 248.53 meV, 4t^2/U = 300.00 meV
U = 2.4 eV: J = 141.64 meV, 4t^2/U = 150.00 meV
U = 4.0 eV: J = 88.06 meV, 4t^2/U = 90.00 meV
U = 8.0 eV: J = 44.75 meV, 4t^2/U = 45.00 meV
Limit coefficients from diagonalisation:
strong: coefficient of t^4/U^3 = -15.949
weak: coefficient of U^2/t = 0.06250
Thermal occupation of the isolated bond:
T = 300 K: kB*T = 25.85 meV, triplet population = 0.0905
T = 773 K: kB*T = 66.61 meV, triplet population = 0.4444
Neglected effects:
intersite repulsion V = 0.50 eV
J with V = 100.00 meV, change = 13.6 %
oxygen level offset = 3.00 eV
copper repulsion U_d = 8.00 eV
oxygen repulsion U_p = 4.00 eV
copper-oxygen hopping t_pd = 0.9487 eV
J with explicit oxygen = 79.20 meV, change = -10.1 %
holes on oxygen in singlet = 0.1717
four-site chain gap = 58.01 meV
four-site gap / isolated-bond J = 0.6587
four-site Heisenberg gap / exchange = 0.6589
```
